# Why a Linear Dipole Can Excite the Si-H Overtone Directly: a numerical check

```python
"""Why a linear dipole can excite the Si-H stretch overtone 0 -> 2.

Result under test, for the Morse potential V = D (1 - exp(-a x))^2:
    R = |x_02|^2 / |x_01|^2 = (K - 2)(2K - 1) / (8 (K - 1)^3)  ->  1/(4N)
Symbols: D well depth, a inverse range, m hydrogen mass, omega harmonic
angular frequency, lam = sqrt(2 m D)/(a hbar) = 2 D/(hbar omega),
K = lam - 1/2, N = number of bound levels = ceil(K), x_0n = <0|x|n>.
Numerical side: diagonalization on a uniform grid of u = a x, energies in
units of D, where H = -(1/lam^2) d^2/du^2 + v(u).
"""
import math
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh


def morse(u):
    return (1.0 - np.exp(-u))**2


def scaled_asymmetry(s):
    """Morse potential with its odd part multiplied by s."""
    def potential(u):
        even = 1.0 - 2.0*np.cosh(u) + np.cosh(2.0*u)
        odd = 2.0*np.sinh(u) - np.sinh(2.0*u)
        return even + s*odd
    return potential


def diagonalize(lam, potential, left, right, points):
    """Sinc-basis grid Hamiltonian: grid, energies and eigenvectors."""
    u = np.linspace(left, right, points)
    h = u[1] - u[0]
    index = np.arange(points)
    diff = index[:, None] - index[None, :]
    safe = np.where(diff == 0, 1, diff)
    sign = np.where(diff % 2 == 0, 1.0, -1.0)
    kinetic = np.where(diff == 0, math.pi**2/3.0, 2.0*sign/safe**2)/h**2
    energies, vectors = eigh(kinetic/lam**2 + np.diag(potential(u)))
    return u, energies, vectors


def low_states(lam, potential=morse):
    width = 1.0/math.sqrt(lam)
    return diagonalize(lam, potential, -7.0*width, 14.0*width, 300)


def element(vectors, values, i, j):
    return float(np.sum(vectors[:, i]*values*vectors[:, j]))


def numerical_ratio(lam, potential=morse, beta=0.0):
    """Squared 0-2 to 0-1 ratio for the dipole u + beta u^2/2."""
    u, _, vec = low_states(lam, potential)
    dipole = u + 0.5*beta*u**2
    return (element(vec, dipole, 0, 2)/element(vec, dipole, 0, 1))**2


def formula_x01_squared(K):
    return 2.0*(K - 1.0)/(2.0*K - 1.0)**2


def formula_x02_squared(K):
    return (K - 2.0)/(4.0*(2.0*K - 1.0)*(K - 1.0)**2)


def formula_ratio(K):
    return (K - 2.0)*(2.0*K - 1.0)/(8.0*(K - 1.0)**3)


def count_levels(lam):
    """Count eigenvalues below the dissociation limit in a long box."""
    _, energies, _ = diagonalize(lam, morse, -1.8, 30.0, 640)
    return int(np.sum(energies < 1.0))


# Example inputs: illustrative values for Si-H at a silicon/oxide interface.
# The field is a high one, near oxide breakdown, and is taken as the field at
# the bond, with no local-field correction.
depth_eV = 3.0
quantum_eV = 0.27
field_MV_cm = 10.0
charge_e = 0.2
temperature_K = 400.0
lam_ex = 2.0*depth_eV/quantum_eV
K_ex = lam_ex - 0.5

# Exact energies and matrix elements against grid diagonalization
for lam in (5.3, lam_ex, 60.0):
    K = lam - 0.5
    u, energy, vec = low_states(lam)
    for n in range(3):
        exact_energy = 1.0 - ((K - n)/lam)**2
        assert abs(energy[n]/exact_energy - 1.0) < 1e-6
    x01_sq = element(vec, u, 0, 1)**2
    x02_sq = element(vec, u, 0, 2)**2
    assert abs(x01_sq/formula_x01_squared(K) - 1.0) < 1e-6
    assert abs(x02_sq/formula_x02_squared(K) - 1.0) < 1e-6
    assert abs(x02_sq/x01_sq/formula_ratio(K) - 1.0) < 1e-6
    # Double commutator: acceleration matrix element equals force over mass
    slope = 2.0*np.exp(-u)*(1.0 - np.exp(-u))
    lhs = (energy[2] - energy[0])**2*element(vec, u, 0, 2)
    rhs = 2.0/lam**2*element(vec, slope, 0, 2)
    assert abs(lhs/rhs - 1.0) < 1e-5

# Number of bound levels, counted directly
for lam in (8.8, 12.3, lam_ex):
    assert count_levels(lam) == math.ceil(lam - 0.5)
N_ex = count_levels(lam_ex)

# Large-N law and its first correction, from diagonalization
law_rows = []
for N in (25, 100, 400):
    scaled = 4.0*N*numerical_ratio(float(N))
    law_rows.append((N, scaled))
    assert abs(N*(scaled - 1.0) - 1.0) < 0.02
for theta in (0.1, 0.9):
    N = 100
    scaled = 4.0*N*numerical_ratio(N - theta + 0.5)
    assert abs(N*(scaled - 1.0) - (theta + 0.5)) < 0.02

# No overtone in a harmonic well, nor in an anharmonic but even well
u, energy, vec = low_states(lam_ex, lambda grid: grid**2)
harmonic_amp = abs(element(vec, u, 0, 2)/element(vec, u, 0, 1))
assert harmonic_amp < 1e-8
assert abs(element(vec, u, 0, 1)**2*2.0*lam_ex - 1.0) < 1e-8
u, energy, vec = low_states(lam_ex, scaled_asymmetry(0.0))
even_amp = abs(element(vec, u, 0, 2)/element(vec, u, 0, 1))
even_spacing = (energy[2] - energy[0])/(energy[1] - energy[0])
assert even_amp < 1e-8
assert even_spacing > 2.01

# Leading-order mechanism, tested deep in the many-level regime
lam_big = 2000.0
u, energy, vec = low_states(lam_big)
harmonic_link = element(vec, u, 0, 2)/element(vec, u**2, 0, 2)
assert abs(harmonic_link + 0.5) < 0.01
half_asymmetry = 4.0*lam_big*numerical_ratio(lam_big, scaled_asymmetry(0.5))
assert abs(half_asymmetry/0.25 - 1.0) < 0.03
for beta in (-0.5, 0.5):
    scaled = 4.0*lam_big*numerical_ratio(lam_big, beta=beta)
    assert abs(scaled/(1.0 - beta)**2 - 1.0) < 0.03
assert 4.0*lam_big*numerical_ratio(lam_big, beta=1.0) < 1e-3

# Worked example
mass = const.m_p + const.m_e
omega = quantum_eV*const.e/const.hbar
a_per_nm = omega*math.sqrt(mass/(2.0*depth_eV*const.e))*1e-9
u, energy, vec = low_states(lam_ex)
E01 = depth_eV*(energy[1] - energy[0])
E02 = depth_eV*(energy[2] - energy[0])
x01_nm = abs(element(vec, u, 0, 1))/a_per_nm
x02_nm = abs(element(vec, u, 0, 2))/a_per_nm
R_ex = (x02_nm/x01_nm)**2
estimate = 1.0/(4.0*N_ex)

# Effects left out of the model, for the same numbers
field_V_nm = field_MV_cm*0.1
tilt = charge_e*field_V_nm/(a_per_nm*depth_eV)
field_changes = []
for direction in (1.0, -1.0):
    tilted = numerical_ratio(
        lam_ex, lambda grid, d=direction: morse(grid) - d*tilt*grid)
    field_changes.append(100.0*(tilted/R_ex - 1.0))
assert max(abs(change) for change in field_changes) < 5.0
R_weaker = numerical_ratio(lam_ex, scaled_asymmetry(0.8))
thermal = math.exp(-E01*const.e/(const.k*temperature_K))

print(f"well depth D: {depth_eV:.2f} eV")
print(f"harmonic quantum: {quantum_eV:.3f} eV")
print(f"hydrogen mass: {mass:.4e} kg")
print(f"inverse range a: {a_per_nm:.2f} nm^-1")
print(f"lambda: {lam_ex:.3f} (no unit)")
print(f"K: {K_ex:.3f} (no unit)")
print(f"bound levels N, counted: {N_ex} (no unit)")
print(f"0-1 energy: {E01:.4f} eV")
print(f"0-2 energy: {E02:.4f} eV")
print(f"|x_01|: {x01_nm:.6f} nm")
print(f"|x_02|: {x02_nm:.6f} nm")
print(f"R from diagonalization: {R_ex:.6f} (no unit)")
print(f"R from closed formula: {formula_ratio(K_ex):.6f} (no unit)")
print(f"estimate 1/(4N): {estimate:.6f} (no unit)")
print(f"R above the estimate by: {100*(R_ex/estimate - 1):.2f} %")
print(f"integrated absorption ratio: {R_ex*E02/E01:.5f} (no unit)")
for N, scaled in law_rows:
    print(f"4 N R at lambda = N = {N}: {scaled:.6f} (no unit)")
print(f"harmonic well, |x_02/x_01|: {harmonic_amp:.1e} (no unit)")
print(f"even anharmonic well, |x_02/x_01|: {even_amp:.1e} (no unit)")
print(f"even well, E_02/E_01: {even_spacing:.4f} (no unit)")
print(f"lambda for leading-order tests: {lam_big:.0f} (no unit)")
print(f"there, a^-1 x_02/(x^2)_02: {harmonic_link:.5f} (no unit)")
print(f"there, 4 lambda R, half asymmetry: {half_asymmetry:.5f} (no unit)")
for beta in (-0.5, 0.5, 1.0):
    value = numerical_ratio(lam_ex, beta=beta)
    print(f"example R, dipole curvature beta={beta:+.1f}: {value:.6f} (no unit)")
print(f"example R, odd part of V times 0.8: {R_weaker:.6f} (no unit)")
for other_depth in (2.5, 4.0):
    value = formula_ratio(2.0*other_depth/quantum_eV - 0.5)
    print(f"R if D = {other_depth:.1f} eV: {value:.6f} (no unit)")
print(f"oxide field: {field_MV_cm:.1f} MV/cm")
print(f"effective charge: {charge_e:.2f} e")
print(f"change of R, field pulling H outward: {field_changes[0]:+.3f} %")
print(f"change of R, field pushing H inward: {field_changes[1]:+.3f} %")
print(f"temperature: {temperature_K:.0f} K")
print(f"thermal population ratio, level 1 to 0: {thermal:.2e} (no unit)")
print("done: every assertion held")
```

Printed output:

```
well depth D: 3.00 eV
harmonic quantum: 0.270 eV
hydrogen mass: 1.6735e-27 kg
inverse range a: 17.12 nm^-1
lambda: 22.222 (no unit)
K: 21.722 (no unit)
bound levels N, counted: 22 (no unit)
0-1 energy: 0.2579 eV
0-2 energy: 0.5036 eV
|x_01|: 0.008862 nm
|x_02|: 0.000961 nm
R from diagonalization: 0.011759 (no unit)
R from closed formula: 0.011759 (no unit)
estimate 1/(4N): 0.011364 (no unit)
R above the estimate by: 3.48 %
integrated absorption ratio: 0.02296 (no unit)
4 N R at lambda = N = 25: 1.040232 (no unit)
4 N R at lambda = N = 100: 1.010023 (no unit)
4 N R at lambda = N = 400: 1.002502 (no unit)
harmonic well, |x_02/x_01|: 1.6e-14 (no unit)
even anharmonic well, |x_02/x_01|: 9.1e-14 (no unit)
even well, E_02/E_01: 2.0343 (no unit)
lambda for leading-order tests: 2000 (no unit)
there, a^-1 x_02/(x^2)_02: -0.50044 (no unit)
there, 4 lambda R, half asymmetry: 0.24883 (no unit)
example R, dipole curvature beta=-0.5: 0.026546 (no unit)
example R, dipole curvature beta=+0.5: 0.003251 (no unit)
example R, dipole curvature beta=+1.0: 0.000071 (no unit)
example R, odd part of V times 0.8: 0.005878 (no unit)
R if D = 2.5 eV: 0.014233 (no unit)
R if D = 4.0 eV: 0.008724 (no unit)
oxide field: 10.0 MV/cm
effective charge: 0.20 e
change of R, field pulling H outward: +0.626 %
change of R, field pushing H inward: -0.616 %
temperature: 400 K
thermal population ratio, level 1 to 0: 5.64e-04 (no unit)
done: every assertion held
```
